# Acoustic-Phonon Mobility of an Ultrathin Film with One Occupied Subband, part 1

(Sections cited here and not found follow in the second part.)

## From the phonon coupling to the mobility

The bulk formula for acoustic-phonon mobility contains no film thickness. Applied to a 3 nm oxide film with the parameters used below, it gives about 8200 cm²/Vs, whereas electrons confined to the lowest subband of that film have an acoustic-limited mobility of about 3000 cm²/Vs. The bulk formula is then too high by a factor of 2.7, and it misses the further loss when the film is thinned. Confinement strengthens the scattering even if the phonons and the deformation potential are those of the bulk.

Let the film occupy $0<z<L$ between impenetrable walls. The electrons move freely in the plane with an isotropic parabolic mass $m$, and all of them are in the lowest subband. Write $\mathbf R$ for the in-plane position, $\mathbf k$ for the in-plane wavevector and $A$ for the area. The states are

$$
\Psi_{\mathbf k}(\mathbf R,z)=\frac{e^{i\mathbf k\cdot\mathbf R}}{\sqrt A}\,\psi(z),
\qquad
\psi(z)=\sqrt{\frac2L}\sin\frac{\pi z}{L}.
$$

Energies $E=\hbar^2k^2/2m$ are measured from the bottom of the subband.

The phonons are longitudinal bulk waves of an elastic medium with density $\rho$ and sound speed $c$. They are assumed to pass through the film surfaces unchanged, so they fill a volume $V=AH$ whose height $H$ is much larger than $L$. Their wavevector is $\mathbf q=(\mathbf Q,q_z)$ and their frequency is $\omega=cq$. A local dilatation $\nabla\cdot\mathbf u$ shifts the band edge by

$$
U=D\,\nabla\cdot\mathbf u ,
$$

where $D$ is the deformation potential. Screening of this shift by the electrons is left out for now. The quantized displacement is

$$
\mathbf u(\mathbf r)=\sum_{\mathbf q}\sqrt{\frac{\hbar}{2\rho V\omega}}\;
\frac{\mathbf q}{q}\left(a_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}
+a^\dagger_{\mathbf q}e^{-i\mathbf q\cdot\mathbf r}\right).
$$

The polarization vector is parallel to $\mathbf q$, so the divergence brings down a factor $iq$ in the first term and $-iq$ in the second:

$$
U=D\sum_{\mathbf q}iq\sqrt{\frac{\hbar}{2\rho V\omega}}
\left(a_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}
-a^\dagger_{\mathbf q}e^{-i\mathbf q\cdot\mathbf r}\right).
$$

Take this operator between the states $\mathbf k$ and $\mathbf k'$. The in-plane integral requires $\mathbf k'=\mathbf k+\mathbf Q$ for absorption and $\mathbf k'=\mathbf k-\mathbf Q$ for emission. The integral over $z$ gives

$$
I(q_z)=\int_0^L\psi^2(z)\,e^{iq_zz}\,dz
$$

or its complex conjugate. No conservation law fixes $q_z$, because the walls can take up momentum along $z$. With $N$ phonons in the mode, absorption contributes a factor $N$ to the squared matrix element and emission a factor $N+1$:

$$
|M_{\rm abs}|^2=\frac{D^2\hbar q^2}{2\rho V\omega}N|I|^2,
\qquad
|M_{\rm em}|^2=\frac{D^2\hbar q^2}{2\rho V\omega}(N+1)|I|^2 .
$$

Suppose now that the phonon energy is small compared with both $kT$ and the electron energy. In the product $kT$, and wherever $k$ stands beside $T$, $k$ is Boltzmann's constant; elsewhere it is a wavenumber. The phonon energy may then be dropped from the energy-conserving delta function, and absorption and emission lead to the same final energy. Their factors add to $2N+1$. With $x=\hbar\omega/kT$ and $N=1/(e^x-1)$,

$$
2N+1=\coth\frac x2
=\frac2x\left(1+\frac{x^2}{12}+\cdots\right)
\simeq\frac{2kT}{\hbar\omega}.
$$

The summed coupling becomes

$$
\frac{D^2\hbar q^2}{2\rho V\omega}\,\frac{2kT}{\hbar\omega}|I|^2
=\frac{D^2kT\,q^2}{\rho V\omega^2}|I|^2
=\frac{D^2kT}{\rho c^2V}|I(q_z)|^2 ,
$$

because $\omega^2=c^2q^2$. All dependence on the phonon wavevector has cancelled except that in $I(q_z)$.

For a chosen final state $\mathbf k'$ the in-plane part $\mathbf Q$ is fixed, but every $q_z$ contributes. Allowed values of $q_z$ are spaced by $2\pi/H$, so the sum is $H\int dq_z/2\pi$, and the factor $H$ cancels that in $V=AH$. The remaining integral follows by writing out the square:

$$
\begin{aligned}
\int\frac{dq_z}{2\pi}|I(q_z)|^2
&=\int dz\int dz'\,\psi^2(z)\psi^2(z')
\int\frac{dq_z}{2\pi}e^{iq_z(z-z')}\\
&=\int dz\int dz'\,\psi^2(z)\psi^2(z')\,\delta(z-z')
=\int_0^L\psi^4\,dz .
\end{aligned}
$$

This is how the fourth power of the envelope enters. For the hard-wall state, let $a=\pi z/L$. Squaring $\sin^2a=(1-\cos2a)/2$ and using $\cos^22a=(1+\cos4a)/2$ gives

$$
\sin^4a=\frac{1-2\cos2a+\cos^22a}{4}
=\frac38-\frac12\cos2a+\frac18\cos4a .
$$

The two cosines complete whole periods across the film and integrate to zero. Therefore

$$
\int_0^L\psi^4dz=\frac4{L^2}\,\frac{3L}{8}=\frac{3}{2L}.
$$

For $L=3$ nm this is 0.500 nm⁻¹. Quadrature of $\psi^4$ and separate integration of $|I(q_z)|^2$ both give 0.50000 nm⁻¹.

The power of $L$ and the coefficient 3/2 have different origins. Any normalized state that merely stretches with the film has the form $\psi=L^{-1/2}\varphi(z/L)$. Substituting $s=z/L$ gives $\int\psi^4dz=L^{-1}\int_0^1\varphi^4ds$, which is proportional to $1/L$ whatever the shape. The sine supplies the 3/2; a parabola $\psi\propto z(L-z)$ would supply 1.43. If something other than the film thickness sets the width of the state, the $1/L$ is lost.

The transition rate between two in-plane states is now

$$
W_{\mathbf k\mathbf k'}=\frac{2\pi}{\hbar}\,
\frac{D^2kT}{\rho c^2A}\,\frac{3}{2L}\,\delta(E'-E).
$$

To obtain the relaxation time, write the distribution as $f=f_0+g$, where $g$ is the small change caused by an electric field. For elastic scattering $W$ is symmetric in its two states, and the exclusion factors combine as $f(1-f')-f'(1-f)=f-f'$. The collision term is thus $-\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}(g-g')$. Since $g$ is proportional to the cosine of the angle between $\mathbf k$ and the field, averaging $g'$ over final directions symmetric about $\mathbf k$ gives $g\cos\theta$, where $\theta$ is the scattering angle. Hence

$$
\frac1\tau=\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}(1-\cos\theta).
$$

Phonons do not flip the spin here, so final states of one spin are counted. From $E'=\hbar^2k'^2/2m$ we have $k'dk'=m\,dE'/\hbar^2$, and

$$
\sum_{\mathbf k'}\rightarrow
A\int\frac{k'dk'\,d\theta}{(2\pi)^2}
=A\frac{m}{2\pi\hbar^2}\int dE'\int_0^{2\pi}\frac{d\theta}{2\pi}.
$$

The rate $W$ has no dependence on $\theta$, so the average of $1-\cos\theta$ is one. The delta function removes the energy integral. Collecting factors,

$$
\frac1\tau
=\frac{2\pi}{\hbar}\,\frac{D^2kT}{\rho c^2}\,
\frac{3}{2L}\,\frac{m}{2\pi\hbar^2}
=\frac{3mD^2kT}{2\hbar^3\rho c^2L}.
$$

This time does not depend on the electron energy, because the two-dimensional density of states is constant and the coupling has no remaining in-plane wavevector.

Let the electric field be $F$ along $x$ and the electron charge $-e$. The steady Boltzmann equation is

$$
-\frac{eF}{\hbar}\frac{\partial f_0}{\partial k_x}=-\frac g\tau,
\qquad\text{so}\qquad
g=eF\tau v_x\frac{\partial f_0}{\partial E},
$$

where $\partial E/\partial k_x=\hbar v_x$ was used. The current density is $-e$ times the sum of $v_xg$ over both spins. The density of states including spin is $m/(\pi\hbar^2)$, and the angular average of $v_x^2$ is $v^2/2=E/m$. Thus the conductivity is

$$
\sigma=e^2\tau\,\frac{m}{\pi\hbar^2}
\int_0^\infty\frac Em\left(-\frac{\partial f_0}{\partial E}\right)dE
=\frac{e^2\tau}{m}\,\frac{m}{\pi\hbar^2}\int_0^\infty f_0\,dE
=\frac{ne^2\tau}{m}.
$$

The second form follows by parts; the boundary term $Ef_0$ vanishes at both ends. The last integral with its prefactor is the sheet density $n$. Dividing $\sigma$ by $ne$ gives

$$
\boxed{\;
\mu_{\rm ac}=\frac{e\tau}{m}
=\frac{2e\hbar^3\rho c^2}{3m^2D^2kT}\,L
\;}
$$

at any degeneracy, as long as one subband is occupied and the elastic description holds. The mobility is proportional to $L$ when $m$, $D$, $\rho$, $c$ and $T$ are held fixed.

The same result has a classical reading. A longitudinal wave has elastic energy density $\rho c^2(\nabla\cdot\mathbf u)^2/2$. Equipartition assigns every mode the same mean square dilatation, and equal strength at all wavevectors means no correlation between different points:

$$
\left\langle(\nabla\cdot\mathbf u)_{\mathbf r}
(\nabla\cdot\mathbf u)_{\mathbf r'}\right\rangle
=\frac{kT}{\rho c^2}\,\delta(\mathbf r-\mathbf r').
$$

The electron feels this noise averaged over its thickness with weight $\psi^2$. The correlation of the averaged potential is therefore $D^2kT/(\rho c^2)$ times $\int\psi^4dz$ times an in-plane delta function. A thinner state averages over less independent noise and sees larger fluctuations.

For the example take $L=3.0$ nm, $T=300$ K, $m=0.28\,m_e$, $D=7.0$ eV, $\rho=5.9$ g/cm³ and $c=6.8$ km/s. The material values are rough ones typical of Ga₂O₃. With $kT=25.85$ meV,

$$
\tau=\frac{2\hbar^3(5.9\ {\rm g/cm^3})(6.8\ {\rm km/s})^2(3.0\ {\rm nm})}
{3(0.28\,m_e)(7.0\ {\rm eV})^2(25.85\ {\rm meV})}
=0.48\ {\rm ps},
$$

$$
\mu_{\rm ac}=\frac{e(0.48\ {\rm ps})}{0.28\,m_e}
\simeq3.0\times10^3\ {\rm cm^2/Vs}.
$$

The slope is about 1000 cm²/Vs per nanometre.

The size of the phonon energy can be found from the envelope. Multiplication of $I$ by $q_z$ corresponds to differentiation of $\psi^2$, so the mean square $q_z$ with weight $|I|^2$ is

$$
\overline{q_z^2}
=\frac{\int(d\psi^2/dz)^2dz}{\int\psi^4dz}.
$$

Since $\psi^2=[1-\cos(2\pi z/L)]/L$, its derivative is $(2\pi/L^2)\sin(2\pi z/L)$, whose square integrates to $2\pi^2/L^3$. Dividing by $3/(2L)$ gives

$$
q_{\rm rms}=\frac{2\pi}{\sqrt3\,L}.
$$

At 3 nm this is 1.21 nm⁻¹, with phonon energy 5.4 meV, or 0.21 of $kT$.

An explicit sum over discrete phonons tests the rate without using equipartition or Parseval's relation. It used an electron energy of $1.5kT$, a box 400 nm wide and 30 nm high, Bose occupations, and a Gaussian of width 5% of the electron energy in place of the elastic delta function. Relative to the formula, the rates were 1.0058, 1.0030 and 1.0024 at 3, 6 and 12 nm. The fitted power of $L$ in $1/\text{rate}$ was 1.0025.

The small excess is the term $x^2/12$. Its in-plane part follows from $Q^2=2k^2(1-\cos\theta)$. Weighted with $1-\cos\theta$, this averages to $3k^2$, because $(1-\cos\theta)^2$ averages to 3/2. At $E=1.5kT$ the expected relative excess is therefore

$$
\frac1{12}\left[\left(\frac{\hbar cq_{\rm rms}}{kT}\right)^2
+\frac{9mc^2}{kT}\right].
$$

At 3 nm the terms in the bracket are 0.044 and 0.026, giving 0.0058 as found. The first falls as $1/L^2$ and the second stays constant, which accounts for the other two ratios.

For electrons in one hard-wall subband scattered elastically by bulk acoustic phonons, the mobility is proportional to $L$ and is about 3000 cm²/Vs at 3 nm, and an explicit phonon sum supports the rate behind it. What remains is to find the range of thickness in which this law holds, and the corrections and other scattering mechanisms that can hide it.

Numerical values quoted here were computed with a short program.
